# Exact exchange and the orbital Zeeman response in g-shift calculations, part 1

(Sections cited here and not found follow in the second part.)

For the radical anion LiF⁻ in the 6-31+G basis at a bond length of 1.60 Å, the part of the perpendicular g shift that comes from the orbital motion and the spin-orbit coupling acting together can be obtained by brute force: switch on a small magnetic field, converge the self-consistent field again, and evaluate the spin-orbit energy. With the PBE functional this gives $-299.96$ ppm, and second-order perturbation theory on the orbitals, a plain sum of matrix elements over orbital energy differences, gives $-299.96$ ppm as well. With unrestricted Hartree–Fock (UHF) the finite field gives $-179.44$ ppm and the same plain sum gives $-35.44$ ppm. With the hybrid PBE0 the two numbers are $-240.90$ and $-134.44$ ppm. The orbitals of all three methods move in a potential that depends on the orbitals themselves, so the plain sum has no obvious right to be correct in any of them. It is exact in one case and misses four fifths of the answer in another.

## The quantity and the operators

Units are Gaussian, the electron has charge $-e$, the kinetic momentum is $\boldsymbol\pi=\mathbf p+e\mathbf A/c$, and the uniform field enters through $\mathbf A=\tfrac12\mathbf B\times\mathbf r_O$ with $\mathbf r_O=\mathbf r-\mathbf O$ and one common origin $\mathbf O$. The spin $\mathbf s=\boldsymbol\sigma/2$ and the orbital momentum $\mathbf l=\mathbf r_O\times\mathbf p/\hbar$ are dimensionless, and $\mu_B=e\hbar/2mc$. The g tensor is defined by the spin Hamiltonian $\mu_B\,\mathbf B\cdot\mathbf g\cdot\mathbf S$. Its expectation value in the state with spin along axis $l$ and $M_S=S$ is $\mu_B S\sum_k B_k g_{kl}$, so with $\beta_k=\mu_B B_k$

$$g_{kl}=\frac1S\,\frac{\partial E^{(l)}}{\partial\beta_k}\Big|_{0},\qquad \Delta g_{kl}=g_{kl}-g_e\delta_{kl}.$$

The shift is wanted to first order in $1/mc^2$, whose size in hartree is $\alpha^2=E_h/mc^2=53.25$ ppm.

The one-electron operators follow from the Dirac equation. With $Q=\boldsymbol\sigma\cdot\boldsymbol\pi$, potential energy $V$ and energy $\epsilon$ counted from $mc^2$, the large and small components obey $(V-\epsilon)\varphi+cQ\chi=0$ and $cQ\varphi=(2mc^2+\epsilon-V)\chi$. Expanding $\chi$ to first order in $(\epsilon-V)/2mc^2$ and inserting it in the first equation gives

$$\Big[V+\frac{Q^2}{2m}+\frac{QVQ}{4m^2c^2}\Big]\varphi=\epsilon\Big[1+\frac{Q^2}{4m^2c^2}\Big]\varphi .$$

Writing $\varphi=(1-Q^2/8m^2c^2)\psi$ and multiplying from the left by the same factor removes the metric on the right to this order and leaves

$$H=V+\frac{Q^2}{2m}-\frac{Q^4}{8m^3c^2}-\frac{[Q,[Q,V]]}{8m^2c^2},$$

because $2QVQ-Q^2V-VQ^2=-[Q,[Q,V]]$. The rule $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ evaluates each piece.

First, $Q^2=\pi^2+i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi)$ and $\boldsymbol\pi\times\boldsymbol\pi=-i\hbar(e/c)\nabla\times\mathbf A$, so $Q^2=\pi^2+(e\hbar/c)\boldsymbol\sigma\cdot\mathbf B$. Since $\nabla\cdot\mathbf A=0$, the part of $\pi^2/2m$ linear in the field is $(e/mc)\mathbf A\cdot\mathbf p=(e/2mc)\mathbf B\cdot(\mathbf r_O\times\mathbf p)$. Thus $Q^2/2m$ contains the orbital Zeeman (OZ) operator $\mu_B\mathbf B\cdot\mathbf l$ and the spin Zeeman operator $2\mu_B\mathbf s\cdot\mathbf B$.

Second, the term of $Q^4$ linear in both spin and field is $2p^2(e\hbar/c)\boldsymbol\sigma\cdot\mathbf B$. Multiplied by $-1/8m^3c^2$, with $T=p^2/2m$, it is the relativistic mass correction (RMC), $-(2\mu_B/mc^2)\,T\,\mathbf s\cdot\mathbf B$.

Third, $[Q,V]=-i\hbar\,\boldsymbol\sigma\cdot\nabla V$, and because $\nabla\times\nabla V=0$ one finds $[Q,\boldsymbol\sigma\cdot\nabla V]=-i\hbar\nabla^2V-2i\boldsymbol\sigma\cdot(\nabla V\times\boldsymbol\pi)$. The double commutator therefore yields the spin-free Darwin term and the spin-orbit operator $(\hbar/2m^2c^2)\,\mathbf s\cdot(\nabla V\times\boldsymbol\pi)$.

With many electrons, $V$ for electron $i$ also contains the repulsions $V_{ij}=e^2/r_{ij}$, which gives the spin-same-orbit term. In addition, electron $i$ moving with velocity $\boldsymbol\pi_i/m$ produces at electron $j$ the field $-(e/mc)\,\boldsymbol\pi_i\times\mathbf r_{ji}/r_{ij}^3=-(e/mc)\,\mathbf r_{ij}\times\boldsymbol\pi_i/r_{ij}^3$. Its energy with the spin of $j$ is $2\mu_B\mathbf s_j$ times this field, and since $\nabla_iV_{ij}=-e^2\mathbf r_{ij}/r_{ij}^3$ this equals $(\hbar/2m^2c^2)\,2\mathbf s_j\cdot(\nabla_iV_{ij}\times\boldsymbol\pi_i)$. The Breit–Pauli spin-orbit operator is then

$$H_{SO}=\frac{\hbar}{2m^2c^2}\Big[\sum_i\mathbf s_i\cdot\nabla V_{ne}\times\boldsymbol\pi_i+\sum_{i\ne j}(\mathbf s_i+2\mathbf s_j)\cdot\nabla_iV_{ij}\times\boldsymbol\pi_i\Big].$$

Its $\mathbf p$ part is the field-free coupling and its $e\mathbf A/c$ part is the gauge correction (GC). These operators carry the Dirac moment; the anomalous part $g_e-2\approx0.002$ is left out of them, a relative correction of that order, that is a few parts in a thousand of the shift. Spin-free relativistic terms linear in $\mathbf B$ have zero expectation value for real orbitals and could only contribute together with spin-orbit coupling, one order higher in $1/mc^2$.

## The shift as a mixed derivative

The wave function is a single unrestricted determinant with real basis functions $\chi_\mu$ that do not depend on the field, and spin density matrices $P^\sigma_{\mu\nu}=\sum_iC^\sigma_{\mu i}C^{\sigma*}_{\nu i}$. The state is assumed orbitally nondegenerate with real orbitals at zero field. The relativistic operators are evaluated as expectation values in the determinant. For UHF this is the method itself; for a Kohn–Sham determinant it is a model choice, made here for all functionals alike. With a formal parameter $\lambda$ counting $1/mc^2$,

$$E=E_0[P]+\beta_k\sum_\sigma{\rm tr}(l_kP^\sigma)+\lambda E_{SO}[P]+\lambda\beta_kE_D[P],$$

where ${\rm tr}(AP)=\sum A_{\mu\nu}P_{\nu\mu}$ and $E_D$ holds RMC and GC. The spin Zeeman term supplies $g_e$. For $k=l$ it is a constant at fixed numbers of $\alpha$ and $\beta$ electrons and does nothing else. For $k\ne l$ it connects an eigenfunction of $S^2$ only to its own multiplet; the remainder caused by spin contamination is neglected, and it does not touch the diagonal elements computed for LiF⁻ (where $\langle S^2\rangle$ is 0.7501 to 0.7502).

Because $E$ is stationary with respect to the orbitals at every $\beta$ and $\lambda$, its total derivative in $\lambda$ is the explicit one, $dE/d\lambda=E_{SO}[P]+\beta_kE_D[P]$. Differentiating in $\beta_k$ at $\beta=\lambda=0$,

$$S\,\Delta g_{kl}=E_D[P^0]+\sum_\sigma{\rm tr}\big(F^\sigma_l\,P^{1\sigma}_k\big),\qquad P^{1\sigma}_k=\frac{\partial P^\sigma}{\partial\beta_k},\qquad F^\sigma_{l,\mu\nu}=\frac{\partial E_{SO}}{\partial P^\sigma_{\nu\mu}} .$$

Only one response is needed. Taking the derivatives in the other order gives $\sum_\sigma{\rm tr}(l_k\,\partial P^\sigma/\partial\lambda)$, the orbital momentum that spin-orbit coupling induces at zero field. The numerical check tests this interchange: a UHF calculation with $F^\sigma_x$ added at physical strength and no field gives $\langle l_x\rangle/S=-179.44$ ppm.

The matrix $F^\sigma_l$ requires $E_{SO}$. The integral $\epsilon_{ljk}\int\partial_j(V\chi_\mu)\,\partial_k\chi_\nu$ vanishes, since moving $\partial_j$ by parts gives $\epsilon_{ljk}\partial_j\partial_k=0$. Hence $\int\chi_\mu\nabla V\times\nabla\chi_\nu=-\int V\nabla\chi_\mu\times\nabla\chi_\nu$, and

$$\langle\mu|\nabla V\times\mathbf p|\nu\rangle=i\hbar\,\mathbf Y_{\mu\nu},\qquad \mathbf Y_{\mu\nu}=\int V_{ne}\,\nabla\chi_\mu\times\nabla\chi_\nu .$$

The two-electron analogue is $\mathbf G_{\mu\nu,\kappa\lambda}=\iint(\nabla\chi_\mu\times\nabla\chi_\nu)(1)\,\frac{e^2}{r_{12}}\,\chi_\kappa\chi_\lambda(2)$, antisymmetric in $\mu\nu$ and symmetric in $\kappa\lambda$. A sum $\sum_{i\neq j}O(i,j)$ over ordered pairs is a sum of the symmetric operator $O(1,2)+O(2,1)$ over unordered pairs, so its expectation value is $\sum_{ij}[\langle ij|O|ij\rangle-\langle ij|O|ji\rangle]$ over occupied spin orbitals. All spins are quantized along $l$. In the direct term $\langle\sigma|s_m|\sigma\rangle=\delta_{ml}s_\sigma$ with $s_\sigma=\pm\frac12$, which gives the weight $s_\sigma+2s_{\sigma'}$. In the exchange term one electron carries no spin operator, its spin overlap forces $\sigma=\sigma'$, and the weight is $s_\sigma+2s_\sigma=3s_\sigma$, again with $m=l$ only. With $\gamma_0=\hbar^2/2m^2c^2$,

$$E_{SO}=i\gamma_0\Big[\sum_\sigma s_\sigma Y_{l,\mu\nu}P^\sigma_{\nu\mu}+\sum_{\sigma\sigma'}(s_\sigma+2s_{\sigma'})G_{l,\mu\nu,\kappa\lambda}P^\sigma_{\nu\mu}P^{\sigma'}_{\lambda\kappa}-3\sum_\sigma s_\sigma G_{l,\mu\nu,\kappa\lambda}P^\sigma_{\lambda\mu}P^\sigma_{\nu\kappa}\Big],$$

summed over repeated basis indices. Vary this at the real symmetric $P^0$. In the direct term, varying the second factor leaves $G_{\mu\nu,\kappa\lambda}P^0_{\nu\mu}=0$ (antisymmetric against symmetric). Varying the first factor gives $\sum_{\sigma'}(s_\sigma+2s_{\sigma'})\mathcal J[P^{\sigma'}]=s_\sigma\mathcal J[P]+\mathcal J[P^s]$, with $\mathcal J[D]_{\mu\nu}=G_{\mu\nu,\kappa\lambda}D_{\lambda\kappa}$, $P=P^\alpha+P^\beta$, $P^s=P^\alpha-P^\beta$. In the exchange term, varying $P_{\lambda\mu}$ gives $\mathcal K[D]_{\mu\lambda}=G_{\mu\nu,\kappa\lambda}D_{\nu\kappa}$. Varying $P_{\nu\kappa}$ gives the matrix with elements $G_{\mu b,a\lambda}D_{\lambda\mu}=-G_{b\mu,\lambda a}D_{\mu\lambda}=-\mathcal K_{ba}$. So

$$F^\sigma_l=if^\sigma_l,\qquad f^\sigma_l=\gamma_0\Big[s_\sigma\big(Y_l+\mathcal J_l[P]\big)+\mathcal J_l[P^s]-3s_\sigma\big(\mathcal K_l[P^\sigma]-\mathcal K_l[P^\sigma]^{T}\big)\Big],$$

with $f$ real and antisymmetric.

## The naive scheme and where it can fail

Treat the orbitals as eigenfunctions of a fixed one-electron Hamiltonian. With $i,j$ occupied and $a,b$ empty orbitals of one spin, $\mathbf l=-i\,\mathbf r_O\times\nabla$ has elements $l_{ai}=-iw_{ai}$, $w_{ai}=\langle a|(\mathbf r_O\times\nabla)_k|i\rangle$ real. First-order perturbation theory gives $\phi_i\to\phi_i+\beta\sum_a\phi_aU_{ai}$ with $U_{ai}=iw_{ai}/(\varepsilon_a-\varepsilon_i)$. This is the plain sum of the opening. Its flaw is that the Fock or Kohn–Sham matrix

$$F^\sigma=h+J[P]-c_xK[P^\sigma]+V_{xc}^\sigma,\qquad J_{\mu\nu}=(\mu\nu|\kappa\lambda)P_{\lambda\kappa},\qquad K_{\mu\nu}=(\mu\kappa|\lambda\nu)P^\sigma_{\kappa\lambda},$$

changes when $P$ changes. Here $(\mu\nu|\kappa\lambda)$ is the repulsion integral of the products $\chi_\mu\chi_\nu$ and $\chi_\kappa\chi_\lambda$, and $c_x$ is the fraction of exact exchange: 1 for UHF, 0.25 for PBE0, 0 for PBE and TPSS.

The correct starting point is the self-consistency condition $F_{ai}=0$, kept at every field. Mixing among occupied orbitals leaves $P$ unchanged and can be dropped. Orthogonality to first order requires $\phi_a\to\phi_a-\beta\sum_i\phi_iU^*_{ai}$. Then $\langle\phi_a'|F^0+\beta F^1|\phi_i'\rangle=\beta[\varepsilon_aU_{ai}-U_{ai}\varepsilon_i+F^1_{ai}]$, and

$$(\varepsilon_a-\varepsilon_i)U_{ai}+l_{ai}+J[P^1]_{ai}-c_xK[P^{1\sigma}]_{ai}+V^{1\sigma}_{xc,ai}=0,\qquad P^{1\sigma}=C_vUC_o^T+C_oU^\dagger C_v^T .$$

The naive scheme keeps the first two terms. Each of the other three has to be examined.

Split $U=x+iu$ with $x,u$ real. With $X=C_vuC_o^T$, the part of $P^1$ from $x$ is real and symmetric, and the part from $u$ is $i(X-X^T)$, imaginary and antisymmetric. The density $\rho_\sigma=\sum P^\sigma_{\mu\nu}\chi_\mu\chi_\nu$, its gradient, and the kinetic energy density $\tau_\sigma=(\hbar^2/2m)\sum P^\sigma_{\mu\nu}\nabla\chi_\mu\cdot\nabla\chi_\nu$ all contract $P$ with products symmetric in $\mu\nu$, so $u$ contributes nothing to $\rho^1$, $\nabla\rho^1$ or $\tau^1$. The Coulomb matrix depends on $\rho$ alone, and $V^1_{xc}$ of a functional of $\rho_\sigma,\nabla\rho_\sigma,\tau_\sigma$ is the second derivative of the energy density contracted with exactly these first-order quantities. Both are real and see only $x$. The exchange matrix is a real linear map, so it sends the real part of $P^1$ to a real matrix and the imaginary part to an imaginary one. The real part of the equation therefore involves $x$ alone and has no source, since $l_{ai}$ is imaginary. If the zero-field solution has no zero mode among real rotations, $x=0$, and with it $J[P^1]=0$ and $V^1_{xc}=0$.

The same fact follows from symmetry. Complex conjugation of the spatial orbitals turns the problem at $+B$ into the problem at $-B$, so $\rho$ and $\tau$ are even in $B$, while the paramagnetic current $\mathbf j_\sigma=(\hbar/m)\,{\rm Im}\sum_i\phi_i^*\nabla\phi_i$ is odd. The program tests this on densities built from complex finite-field UHF orbitals: doubling the field multiplies the change of $\rho_\alpha$ by 4.000, that of $\tau_\alpha$ by 4.000 and the current by 2.000.

Exchange survives because the integral $(\mu\kappa|\lambda\nu)$ is not symmetric in $\kappa\lambda$ at fixed $\mu\nu$. Inserting $P^1_{\kappa\lambda}=i\sum_{bj}u_{bj}(C_{\kappa b}C_{\lambda j}-C_{\kappa j}C_{\lambda b})$,

$$K[P^1]_{ai}=i\sum_{bj}\big[(ab|ij)-(aj|bi)\big]u_{bj}.$$

For the UHF $\alpha$ response the largest element of $J[P^1]$ is $10^{-16}$, which is rounding, and that of $K[P^1]$ is 1.21 per unit $\mu_BB$. Dividing the imaginary part of the stationarity condition by $i$,

$$\sum_{bj}M_{ai,bj}u_{bj}=w_{ai},\qquad M_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}-c_xN_{ai,bj},\qquad N_{ai,bj}=(ab|ij)-(aj|bi).$$

For $c_x=0$ the matrix is diagonal and the naive scheme is the exact solution of the coupled-perturbed equations. For $c_x\ne0$ the pairs $ai$ are coupled, but only within one spin, since $K[P^\sigma]$ enters $F^\sigma$ alone. The $\alpha$ and $\beta$ problems are two independent linear systems. As a test, a UHF field applied to the $\alpha$ electrons only produces a largest imaginary element of $1.62\times10^{-3}$ in $P^\alpha$ and $5\times10^{-19}$ in $P^\beta$.

The contraction with $F=if$ takes a simple form. With $P^1=i(X-X^T)$, ${\rm tr}(FP^1)=-\sum f_{\mu\nu}(X_{\nu\mu}-X_{\mu\nu})=-\sum u_{ai}(f_{ia}-f_{ai})$, and antisymmetry of $f$ gives

$$\Delta g^{OZ/SO}_{kl}=\frac2S\sum_\sigma\sum_{ai}f^\sigma_{l,ai}\,u^\sigma_{k,ai}.$$

The sign can be read off in a one-centre model. For a central attractive potential at the origin, $\nabla V\times\mathbf p=\hbar(V'/r)\mathbf l$, so $F=s_\sigma\zeta l$ with $\zeta=\gamma_0V'/r>0$. Replacing $\zeta$ by a constant gives $f=-s_\sigma\zeta w$, and the contribution $-(2s_\sigma\zeta/S)\,w^TM^{-1}w$ is negative for $\alpha$ and positive for $\beta$ excitations when $M$ is positive. LiF⁻ is not a one-centre system, but its spin-resolved contributions have these signs, $-422.40$ and $+242.96$ ppm in UHF.

## What the exchange coupling does

The matrix $N$ is positive semidefinite. Define $X(\mathbf r,\mathbf r')=\sum u_{ai}\phi_a(\mathbf r)\phi_i(\mathbf r')$. Then $\sum u_{ai}u_{bj}(ab|ij)=\iint X(1,2)^2e^2/r_{12}$ and $\sum u_{ai}u_{bj}(aj|bi)=\iint X(1,2)X(2,1)e^2/r_{12}$. Symmetrizing the first integral in the labels,

$$u^TNu=\frac12\iint\big[X(1,2)-X(2,1)\big]^2\frac{e^2}{r_{12}}\ \ge0 .$$

The bracket is ${\rm Im}\,P^1(\mathbf r,\mathbf r')$, which vanishes on the diagonal $\mathbf r=\mathbf r'$ and so is invisible to any functional of the density; exchange probes it at finite separation, and its first derivative across the diagonal is the paramagnetic current. A range-separated hybrid replaces $1/r_{12}$ by another positive kernel and the argument carries over.

Exact exchange therefore lowers every eigenvalue of $M$ relative to the orbital energy differences. The diagonal shows why: $M_{ai,ai}=\varepsilon_a-\varepsilon_i-c_x[(aa|ii)-(ai|ai)]$. A Hartree–Fock empty orbital is computed in the field of all $N$ electrons, including the one in $\phi_i$ that the excitation removes, and the bracket takes that repulsion out again. In LiF⁻ the UHF gap between the singly occupied orbital and the lowest empty $\alpha$ orbital is $0.0877-(-0.0145)=0.1022$ hartree, while the lowest eigenvalue of $M$ is 0.0302 hartree. For PBE0 the gap is $0.0684-0.0210=0.0474$ and the eigenvalue 0.0289 hartree. For PBE the gap $0.0617-0.0352=0.0265$ hartree is itself the eigenvalue. For this molecule the three lowest eigenvalues lie within 0.004 hartree of one another, while the bare gaps differ by a factor near four. These eigenvalues are response denominators, not excitation energies; each is the minimum over both spins. In UHF the singly occupied orbital is $\sigma$ and the lowest empty $\alpha$ orbitals are a $\pi$ pair. The diagonal element of $M$ for this excitation, 0.0313 hartree, is an upper bound to the lowest eigenvalue of the same symmetry. Since the eigenvalue 0.0302 is twofold and the next one is 0.0381 hartree, the lowest pair has this symmetry, which is also that of a perpendicular field. For PBE0 and PBE the symmetry was not inspected.

When $M$ is positive definite, positivity of $N$ bounds $w^TM^{-1}w$ from below by its uncoupled value, but it does not bound the g shift, which contracts $u$ with $f$ rather than $w$ and adds $\alpha$ and $\beta$ parts of opposite sign. In UHF the ratio of gap to eigenvalue is 3.4 and the ratio of coupled to uncoupled shift is $179.44/35.44=5.1$. Resolved by spin, the uncoupled parts are $-133.54$ ($\alpha$) and $+98.10$ ppm ($\beta$), so the coupling multiplies them by 3.2 and 2.5; the larger ratio of the sum comes from the partial cancellation between the spins.

The finite-field calculations decide the matter independently of this algebra. They use $\mu_BB=1.5\times10^{-4}$ hartree ($7.05\times10^5$ G, a numerical step size), build $\rho,\nabla\rho,\tau$ from the complex orbitals, and evaluate $E_{SO}$ as an explicit sum over two-component spin orbitals with all three spin matrices. The deviation in $P^1$ below is the largest difference from the finite-field derivative relative to its largest element.

| method | $c_x$ | deviation, coupled | deviation, uncoupled |
|---|---|---|---|
| UHF | 1 | $1.5\times10^{-5}$ | 0.74 |
| PBE0 | 0.25 | $1.8\times10^{-5}$ | 0.42 |
| PBE | 0 | $2.4\times10^{-5}$ | $2.4\times10^{-5}$ |
| TPSS | 0 | $2.6\times10^{-5}$ | $2.6\times10^{-5}$ |

For functionals of the density, its gradient and the kinetic energy density, only exact exchange couples the orbital Zeeman response, and finite-field calculations on LiF⁻ confirm this. What remains is the case of a current-dependent functional, the two terms that need no response, the dependence on the origin, and the assembly of the full g shift.
